# One shortest relaxation time for all tunnelling systems? The constant behind the linear specific heat of a glass

A glass contains groups of atoms that can tunnel between two nearby positions. In the standard model these tunnelling systems give a specific heat linear in temperature $T$ and logarithmic in the measuring time $t$:

$$C=\frac{\pi^2}{12}\,P k_B^2\,T\,\ln\frac{4t}{\tau_{\min}} .$$

The linearity rests on treating $\tau_{\min}$, the shortest relaxation time at a given energy, as a constant. This tutorial finds where that assumption enters, removes it, and computes the change for a model layer of amorphous selenium below 1 K, next to the Debye term of its phonons.

## Model and conventions

Each system has an asymmetry $\Delta\ge 0$ and a tunnel coupling $\Delta_0>0$. Its two levels are separated by $E=\sqrt{\Delta^2+\Delta_0^2}$. The number of systems per volume in $d\Delta\,d\Delta_0$ is

$$\frac{P}{\Delta_0}\,d\Delta\,d\Delta_0 ,$$

with $P$ a constant of unit 1/(J m³). The relaxation time is

$$\tau=\tau_{\min}\,(E/\Delta_0)^2 .$$

$C$ is a specific heat per volume. The temperature is raised by a small step and held, and a system counts as relaxed at time $t$ if $\tau\le t$. The distribution is taken to extend to couplings small enough that $\tau$ exceeds $t$.

## Where the assumption enters

**Step 1: choose a convenient variable.** Set $\Delta=E\tanh z$ and $\Delta_0=E/\cosh z$ with $z\ge0$. The Jacobian has magnitude $E/\cosh z=\Delta_0$, which cancels the denominator of the distribution. The density becomes $P\,dE\,dz$, uniform in $z$, and the relaxation time becomes $\tau=\tau_{\min}\cosh^2 z$.

**Step 2: count the relaxed systems.** The condition $\tau\le t$ limits $z$ to $\operatorname{arccosh}\sqrt{t/\tau_{\min}}$. For $t\gg\tau_{\min}$ the density of relaxed systems per energy is therefore

$$n(E,t)=P\operatorname{arccosh}\sqrt{\frac{t}{\tau_{\min}}}\simeq\frac P2\ln\frac{4t}{\tau_{\min}} .$$

**Step 3: add up their heat capacities.** A two-level system has mean energy $E/(e^{E/k_BT}+1)$. Differentiating with respect to $T$ and writing $x=E/k_BT$ gives

$$C=k_B^2T\int_0^\infty n(E,t)\,w(x)\,dx,\qquad w(x)=\frac{x^2e^x}{(e^x+1)^2},\qquad \int_0^\infty w\,dx=\frac{\pi^2}{6}.$$

The assumption enters here. If $\tau_{\min}$ is constant, $n$ leaves the integral and the linear law follows. If $\tau_{\min}$ depends on $E$ and $T$, the logarithm must be averaged with the weight $w$.

## What the shortest time depends on

Take relaxation by emission and absorption of single phonons with linear dispersion, and let a strain change the asymmetry in proportion to its size.

- In the basis of the two energy levels, the strain coupling has an off-diagonal element proportional to $\Delta_0/E$. The golden rule squares it.
- The squared strain amplitude of one phonon of energy $E$ is proportional to $E$, and the density of phonon modes is proportional to $E^2$. Together they give $E^3$.
- With $N$ phonons in a mode, emission carries the factor $N+1$ and absorption $N$. The populations relax at the sum of both rates, and for the Bose distribution $2N+1=\coth(E/2k_BT)$.

With a constant $A$ for the coupling strength and the sound speeds,

$$\frac1\tau=A E^3\left(\frac{\Delta_0}{E}\right)^2\coth\frac{E}{2k_BT},\qquad \tau_{\min}(E,T)=\frac{\tanh(E/2k_BT)}{A E^3}.$$

The relation $\tau=\tau_{\min}(E/\Delta_0)^2$ survives, so Steps 1 and 2 stand at each energy. Only the last move of Step 3 has to be redone.

## The correction

The constant theory needs one number for $\tau_{\min}$. Let it be $\tau_r$, the value for a system with $E=k_BT_r$ at a reference temperature $T_r$. Dividing the two expressions removes $A$:

$$\frac{\tau_r}{\tau_{\min}(E,T)}=\left(\frac{T}{T_r}\right)^3\frac{x^3\tanh(1/2)}{\tanh(x/2)} .$$

Inserting this into the logarithm and averaging gives

$$C=\frac{\pi^2}{12}Pk_B^2T\,\bigl[\Lambda+\delta(T)\bigr],\qquad \Lambda=\ln\frac{4t}{\tau_r},\qquad \delta(T)=\kappa+3\ln\frac{T}{T_r},$$

$$\kappa=\frac{6}{\pi^2}\int_0^\infty w(x)\,\ln\!\left[\frac{x^3\tanh(1/2)}{\tanh(x/2)}\right]dx .$$

The integral is a pure number, $\kappa=$ 2.57. The relative correction to the linear law is $\delta(T)/\Lambda$, and its two parts behave differently:

- **The shift $\kappa$** reflects the choice of reference energy. Replacing $\tau_r$ by $\tau_r e^{-\kappa}$ absorbs it.
- **The term $3\ln(T/T_r)$** cannot be absorbed by any constant. It bends the straight line, and the local power of $T$ becomes

$$\frac{d\ln C}{d\ln T}=1+\frac{3}{\Lambda+\delta(T)} .$$

The sharp count $\tau\le t$ does not produce this correction. If each system is weighted by $1-e^{-t/\tau}$ instead, integration over $z$ for $t\gg\tau_{\min}$ replaces $\ln(4t/\tau_{\min})$ by $\ln(4t/\tau_{\min})+\gamma$, where $\gamma$ is Euler's constant. That adds the same number to the bracket with and without the energy dependence, so $\delta(T)$ is unchanged.

## Size in a model selenium layer

The following material parameters are assumed for the model: $P=$ 10⁴⁵ 1/(J m³), $\tau_r=$ 10⁻⁶ s at $T_r=$ 0.1 K, and an average sound speed $v=$ 1200 m/s. The measuring time is $t=$ 10 s, which gives $\Lambda=$ 17.5.

For three phonon branches with average speed $v$, at temperatures low enough that the upper frequency limit plays no part, the Debye term is

$$C_D=bT^3,\qquad b=\frac{2\pi^2k_B^4}{5\hbar^3v^3}.$$

All specific heats in the table are in J/(m³ K). "Total" means linear law plus correction plus Debye term.

| $T$ (K) | Linear law | Correction | Debye term | Correction / linear law (%) | Correction / total (%) |
|---|---|---|---|---|---|
| 0.03 | 0.0823 | −0.00492 | 0.00191 | −5.98 | −6.21 |
| 0.1 | 0.274 | 0.0402 | 0.0708 | 14.7 | 10.4 |
| 0.3 | 0.823 | 0.276 | 1.91 | 33.5 | 9.16 |
| 0.9 | 2.47 | 1.29 | 51.6 | 52.3 | 2.33 |

The correction changes sign at $T_re^{-\kappa/3}=$ 0.0425 K. In the coldest row it is negative, and its magnitude exceeds the Debye term. In the warmest row it is more than half of the linear law, but the Debye term there is more than ten times the whole tunnelling contribution, which keeps the share of the total small.

At $T_r$ the local power of $T$ in the tunnelling part is 1.15 instead of 1.

The logarithm in Step 2 required $t\gg\tau_{\min}$, while $\tau_{\min}$ grows without limit as $E\to0$. The weight $w$ suppresses these low energies. At 0.03 K, averaging the full $2\operatorname{arccosh}\sqrt{t/\tau_{\min}}$, with zero wherever $\tau_{\min}>t$, gives 16.458 for the bracket. The formula $\Lambda+\delta$ gives 16.458.

## What it does to a Debye fit

**The crossover moves.** With constant $\tau_{\min}$, the tunnelling and Debye terms are equal at 0.197 K. With the correction, they are equal at 0.223 K.

**The cubic coefficient is misread.** Suppose $C/T$ is known at two temperatures $T_a<T_b$ and is interpreted as a constant plus $bT^2$. The logarithm then ends up in the slope:

$$b_{\rm app}=\frac{C(T_b)/T_b-C(T_a)/T_a}{T_b^2-T_a^2}=b+\frac{\pi^2}{4}\,Pk_B^2\,\frac{\ln(T_b/T_a)}{T_b^2-T_a^2}.$$

Here $C$ is the total specific heat at one fixed $t$. The error contains neither $t$ nor $\tau_r$, so a different measuring time does not remove it. Between 0.1 K and 0.3 K the model gives a cubic coefficient too large by 9.13 %. The sound speed inferred from it is 1170 m/s instead of the 1200 m/s put in.

## Two results that do not need the constant

**The slope in logarithmic time.** At fixed temperature,

$$\frac{\partial C}{\partial\ln t}=\frac{\pi^2}{12}Pk_B^2T .$$

Since $\delta(T)$ does not contain $t$, the slope gives $P$ without a value for $\tau_{\min}$.

**The heat release.** Let a volume $V$ be in equilibrium at $T_1$ and then be cooled to $T_0$ in a time short compared with $t$. For $t\gg\tau_{\min}$, Step 2 gives $\partial n/\partial t=P/2t$ at every energy, and $\tau_{\min}$ drops out. Each relaxing system gives up the difference of its mean energies at $T_1$ and $T_0$. With $\int_0^\infty x\,dx/(e^x+1)=\pi^2/12$, the released power is

$$\dot Q=\frac{\pi^2}{24}\,Pk_B^2V\,\frac{T_1^2-T_0^2}{t}.$$

For 1 cm³ of the model material cooled from 0.9 K to 0.1 K, this is 17.4 pW at a time of 3600 s after cooling.

The constant $\tau_{\min}$ therefore matters for the temperature dependence of $C$ and for its separation from the Debye term. To leading order for $t\gg\tau_{\min}$, it matters neither for the logarithmic time slope nor for the heat release.